**Conditional Weibull survival after burn-in**

For slope \(\beta\), scale \(\eta\) and equivalent age \(a\), survivors of burn-in live a further time \(t\) with probability \(S_a(t)=\exp\{-[((a+t)/\eta)^\beta-(a/\eta)^\beta]\}\). This exceeds the fresh survival for \(\beta<1\), equals it for \(\beta=1\) and lies below it for \(\beta>1\). The program asserts the formula, this ordering, the residual quantiles and the mean residual life against quadrature of the probability density, for five slopes from 0.4 to 4. It compares the derivatives with respect to age with finite differences. It also replays the burn-in part by part on a list of extrinsic lifetimes, with a common acceleration factor and with defects treated as local oxide thinning. For the 7 nm oxide example, the output shows ten-year extrinsic failures falling from 0.944 % to 0.524 %, while wear-out failures rise from 0.046 % to 0.093 %. The total falls from 0.989 % to 0.616 %, but a reciprocal-field law with the lives at use held fixed would raise it to 2.32 %.

## Verification by program

```python
"""
Result under test: for a Weibull life T with S(t) = exp(-(t/eta)^beta), parts that
survive a burn-in equivalent to an age a at use conditions have
    S_a(t) = exp(-[((a+t)/eta)^beta - (a/eta)^beta]),
which lies above S(t) for beta < 1, equals it for beta = 1, lies below for beta > 1.
beta: slope, eta: scale (63.2 % life), a: equivalent age, t: further time in use,
h: hazard, m: mean residual life. Example: 7 nm SiO2 gate oxide, times in hours.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, gammaincc


# ---------- derived formulas ----------
def hazard(t, beta, eta):
    return beta / eta * (t / eta) ** (beta - 1)


def conditional_survival(t, a, beta, eta):
    return np.exp(-(((a + t) / eta) ** beta - (a / eta) ** beta))


def residual_quantile(q, a, beta, eta):
    return eta * ((a / eta) ** beta - np.log1p(-q)) ** (1 / beta) - a


def mean_residual_life(a, beta, eta):
    x = (a / eta) ** beta
    return eta / beta * np.exp(x) * gamma(1 / beta) * gammaincc(1 / beta, x)


# ---------- the same quantities from the probability density ----------
def density_integral(lo, hi, beta, eta, weight=lambda u: 1.0):
    """Integral of weight(u) * density(u) over lo < u < hi, on a logarithmic axis."""
    z_lo = -40.0 if lo == 0 else beta * np.log(lo / eta)
    z_hi = np.log(60.0) if np.isinf(hi) else beta * np.log(hi / eta)

    def integrand(z):
        u = eta * np.exp(z / beta)
        density = beta / eta * (u / eta) ** (beta - 1) * np.exp(-(u / eta) ** beta)
        return weight(u) * density * u / beta
    return quad(integrand, z_lo, z_hi, epsabs=0, epsrel=1e-10, limit=400)[0]


def survival_by_quadrature(t, a, beta, eta):
    return (density_integral(a + t, np.inf, beta, eta)
            / density_integral(a, np.inf, beta, eta))


def mean_by_quadrature(a, beta, eta):
    return (density_integral(a, np.inf, beta, eta, lambda u: u - a)
            / density_integral(a, np.inf, beta, eta))


step = 1e-4
for beta in (0.4, 0.5, 1.0, 2.0, 4.0):
    direction = np.sign(1 - beta)
    for a in (0.1, 0.4, 1.0):
        for t in (0.05, 0.3, 0.8):
            direct = survival_by_quadrature(t, a, beta, 1.0)
            assert abs(direct - conditional_survival(t, a, beta, 1.0)) < 1e-8
            gain = direct - survival_by_quadrature(t, 0, beta, 1.0)
            assert abs(gain) < 1e-8 if beta == 1 else gain * direction > 1e-6
            slope = (np.log(survival_by_quadrature(t, a + step, beta, 1.0))
                     - np.log(survival_by_quadrature(t, a - step, beta, 1.0))) / (2 * step)
            assert abs(slope - hazard(a, beta, 1.0) + hazard(a + t, beta, 1.0)) < 2e-5
        mean = mean_by_quadrature(a, beta, 1.0)
        assert abs(mean / mean_residual_life(a, beta, 1.0) - 1) < 1e-7
        mean_slope = (mean_by_quadrature(a + step, beta, 1.0)
                      - mean_by_quadrature(a - step, beta, 1.0)) / (2 * step)
        assert abs(mean_slope - (hazard(a, beta, 1.0) * mean - 1)) < 2e-5
        assert abs(mean_slope) < 2e-5 if beta == 1 else mean_slope * direction > 1e-3
        for q in (0.01, 0.5):
            root = brentq(lambda t: survival_by_quadrature(t, a, beta, 1.0) - 1 + q,
                          1e-6, 50.0, xtol=1e-12)
            assert abs(root / residual_quantile(q, a, beta, 1.0) - 1) < 1e-5
    x_late = 30.0
    a_late = x_late ** (1 / beta)
    product = hazard(a_late, beta, 1.0) * mean_by_quadrature(a_late, beta, 1.0)
    # the next term of the large-age series is below 0.002 here
    assert abs(product - 1 - (1 / beta - 1) / x_late) < 0.003

# ---------- worked example: inputs ----------
thickness_nm, v_use, v_burn = 7.0, 3.3, 4.5
temp_use, temp_burn = 85 + const.zero_Celsius, 125 + const.zero_Celsius
gamma_field, activation_eV = 3.5, 0.6          # cm/MV, eV
burn_hours = 6.0
hours_per_year = const.Julian_year / const.hour
mission = 10 * hours_per_year
beta_ext, eta_ext = 0.4, 1e10
beta_int, eta_int = 4.0, 6e5
k_eV = const.k / const.e

field_use, field_burn = 10 * v_use / thickness_nm, 10 * v_burn / thickness_nm   # MV/cm


def thermal_factor(t_oven):
    return np.exp(activation_eV / k_eV * (1 / temp_use - 1 / t_oven))


factor_field = np.exp(gamma_field * (field_burn - field_use))
factor_temp = thermal_factor(temp_burn)
acceleration = factor_field * factor_temp
age = acceleration * burn_hours


def mission_failure(a, beta, eta):
    return 1 - conditional_survival(mission, a, beta, eta)


def either_mode(f1, f2):
    return 1 - (1 - f1) * (1 - f2)


ext_new, ext_old = (mission_failure(a, beta_ext, eta_ext) for a in (0.0, age))
int_new, int_old = (mission_failure(a, beta_int, eta_int) for a in (0.0, age))
for beta, eta, failure in ((beta_ext, eta_ext, ext_old), (beta_int, eta_int, int_old)):
    direct = (density_integral(age, age + mission, beta, eta)
              / density_integral(age, np.inf, beta, eta))
    assert abs(direct / failure - 1) < 1e-6
assert ext_old < ext_new and int_old > int_new

r = age / mission
ratio_ext = (1 + r) ** beta_ext - r ** beta_ext
ratio_int = (1 + r) ** beta_int - r ** beta_int
# failure fractions and cumulative hazards differ by less than one percent here
assert abs(ext_old / ext_new / ratio_ext - 1) < 0.01
assert abs(int_old / int_new / ratio_int - 1) < 0.01

# ---------- burn-in replayed part by part (weakest 2 % of the extrinsic population) ----------
n_parts, weakest = 2_000_000, 0.02
rank = (np.arange(n_parts) + 0.5) * weakest / n_parts
life_use = eta_ext * (-np.log1p(-rank)) ** (1 / beta_ext)


def replay(life_burn):
    damage = burn_hours / life_burn
    alive = damage < 1
    residual = (1 - damage[alive]) * life_use[alive]
    assert residual[-1] > mission              # the list reaches far enough
    fallout = np.count_nonzero(~alive) * weakest / n_parts
    failed = np.count_nonzero(residual < mission) * weakest / n_parts
    return fallout, failed / (1 - fallout)


fallout = 1 - np.exp(-(age / eta_ext) ** beta_ext)
fallout_replay, ext_replay = replay(life_use / acceleration)
assert abs(fallout_replay - fallout) < 5e-8
assert abs(ext_replay - ext_old) < 5e-8
built_without = 1 - ext_new
built_with = (1 - fallout_replay) * (1 - ext_replay)
assert built_with < built_without

# ---------- neglected: defects as local thinning, each part with its own acceleration ----------
extra_inverse = np.log(eta_int / life_use) / (10 * gamma_field * v_use)      # 1/nm
life_burn_thin = eta_int / acceleration * np.exp(-10 * gamma_field * v_burn * extra_inverse)
fallout_thin, ext_thin = replay(life_burn_thin)
age_thin = eta_int * (age / eta_int) ** (v_use / v_burn)
assert abs(fallout_thin - (1 - np.exp(-(age_thin / eta_ext) ** beta_ext))) < 5e-8
marginal_nm = 1 / (1 / thickness_nm
                   + np.log(eta_int / age_thin) / (10 * gamma_field * v_use))

# ---------- neglected: depletion of the polysilicon gate ----------
eps_ox, eps_si = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0
gate_doping = 1e26                              # 1/m^3


def gate_drop(field_ox):                        # field in V/m, drop in V
    return (eps_ox * field_ox) ** 2 / (2 * const.e * eps_si * gate_doping)


trial = field_burn * 1e8
width = eps_ox * trial / (const.e * gate_doping)
drop_direct = quad(lambda s: eps_ox * trial / eps_si - const.e * gate_doping * s / eps_si,
                   0, width, epsabs=0)[0]
assert abs(drop_direct / gate_drop(trial) - 1) < 1e-8


def depleted_field(volts):                      # MV/cm
    return brentq(lambda f: f * thickness_nm * 1e-9 + gate_drop(f) - volts, 0, 2e9) / 1e8


age_poly = burn_hours * factor_temp * np.exp(
    gamma_field * (depleted_field(v_burn) - depleted_field(v_use)))

# ---------- neglected: oven temperature and form of the field law ----------
age_cool = burn_hours * factor_field * thermal_factor(temp_burn - 10)
# reciprocal-field law, life ~ exp(G/E), with the same slope at the burn-in field
G = gamma_field * field_burn ** 2
log_life = lambda f: G / f
slope_burn = (log_life(field_burn + 1e-4) - log_life(field_burn - 1e-4)) / 2e-4
assert abs(slope_burn + gamma_field) < 1e-5
age_recip = burn_hours * factor_temp * np.exp(log_life(field_use) - log_life(field_burn))

# ---------- neglected: tunnelling during burn-in ----------
barrier, mass_ox = 3.1 * const.e, 0.42 * const.m_e
force = const.e * field_burn * 1e8


def wkb_exponent(w):                            # w: electron energy above Fermi level, J
    return 4 * np.sqrt(2 * mass_ox) * (barrier - w) ** 1.5 / (3 * const.hbar * force)


wkb_direct = quad(lambda s: 2 * np.sqrt(2 * mass_ox * max(barrier - force * s, 0.0))
                  / const.hbar * 1e-9, 0, barrier / force, epsabs=0)[0] * 1e9
assert abs(wkb_direct / wkb_exponent(0.0) - 1) < 1e-6
assert barrier / force < thickness_nm * 1e-9    # the barrier is triangular
kT = const.k * temp_burn
supply = quad(lambda y: np.exp(-wkb_exponent(y * kT) + wkb_exponent(0.0))
              * np.logaddexp(0.0, -y), -30, 60, limit=400)[0]
current = (4 * np.pi * const.e * const.m_e * kT ** 2 / const.h ** 3
           * supply * np.exp(-wkb_exponent(0.0))) * 1e-4            # A/cm^2
charge_uC = current * burn_hours * const.hour * 1e6

# ---------- output ----------
print("MEAN RESIDUAL LIFE m/eta (dimensionless)")
for beta in (0.5, 1.0, 2.0):
    values = [mean_residual_life(a, beta, 1.0) for a in (0.0, 0.25, 1.0)]
    print(f"beta={beta}: a/eta=0: {values[0]:.4f}, 0.25: {values[1]:.4f}, 1: {values[2]:.4f},"
          f" h*m at 1: {hazard(1.0, beta, 1.0) * values[2]:.4f}")
print("INPUTS")
print(f"oxide thickness {thickness_nm} nm; use {v_use} V, burn-in {v_burn} V")
print(f"use {temp_use:.2f} K, burn-in {temp_burn:.2f} K, for {burn_hours} h")
print(f"field slope {gamma_field} cm/MV, activation energy {activation_eV} eV")
print(f"extrinsic: beta {beta_ext}, eta {eta_ext:.1e} h")
print(f"wear-out:  beta {beta_int}, eta {eta_int:.1e} h")
print(f"mission {mission:.0f} h = {mission / hours_per_year:.0f} years")
print("ACCELERATION")
print(f"oxide field: use {field_use:.3f}, burn-in {field_burn:.3f} MV/cm")
print(f"factors: field {factor_field:.1f}, temperature {factor_temp:.3f},"
      f" total {acceleration:.0f}")
print(f"equivalent age a = {age:.0f} h = {age / hours_per_year:.2f} years")
print(f"a / mission = {r:.4f}")
print("CUMULATIVE HAZARDS (t/eta)^beta at a, mission, a+mission")
for name, beta, eta in (("extrinsic", beta_ext, eta_ext), ("wear-out", beta_int, eta_int)):
    print(f"{name}: " + ", ".join(f"{(u / eta) ** beta:.4e}" for u in (age, mission, age + mission)))
print("MISSION FAILURES, fresh -> after burn-in")
print(f"extrinsic {100 * ext_new:.4f} % -> {100 * ext_old:.4f} %, hazard ratio {ratio_ext:.4f}")
print(f"wear-out  {100 * int_new:.4f} % -> {100 * int_old:.4f} %, hazard ratio {ratio_int:.4f}")
print(f"both      {100 * either_mode(ext_new, int_new):.4f} % ->"
      f" {100 * either_mode(ext_old, int_old):.4f} %")
print(f"extrinsic fallout in burn-in {100 * fallout:.4f} %")
print(f"built parts completing mission (extrinsic only): without burn-in"
      f" {100 * built_without:.4f} %, with {100 * built_with:.4f} %")
print("TIME TO 0.5 % FAILURES, fresh -> after burn-in")
for name, beta, eta in (("extrinsic", beta_ext, eta_ext), ("wear-out", beta_int, eta_int)):
    print(f"{name}: {residual_quantile(0.005, 0.0, beta, eta):.0f} h ->"
          f" {residual_quantile(0.005, age, beta, eta):.0f} h")
print(f"wear-out mean residual life: {mean_residual_life(0.0, beta_int, eta_int):.0f} h ->"
      f" {mean_residual_life(age, beta_int, eta_int):.0f} h")
print("NEGLECTED EFFECTS: equivalent age; failures extrinsic; both modes")
for name, a in (("reference", age), ("poly depletion", age_poly),
                ("oven 10 K cooler", age_cool), ("reciprocal-field law", age_recip)):
    f_ext, f_int = mission_failure(a, beta_ext, eta_ext), mission_failure(a, beta_int, eta_int)
    print(f"{name}: {a:.0f} h; {100 * f_ext:.4f} %; {100 * either_mode(f_ext, f_int):.4f} %")
print(f"local thinning: {age_thin:.0f} h; {100 * ext_thin:.4f} %;"
      f" {100 * either_mode(ext_thin, int_old):.4f} %")
print(f"local thinning: fallout {100 * fallout_thin:.4f} %,"
      f" thickness at cut-off {marginal_nm:.2f} nm")
print(f"gate doping {gate_doping * 1e-6:.0e} cm^-3; gate drop without feedback at burn-in"
      f" {gate_drop(trial):.3f} V")
print(f"tunnelling: barrier {barrier / const.e:.1f} eV, mass {mass_ox / const.m_e:.2f} m_e,"
      f" current {current:.2e} A/cm^2")
print(f"burn-in charge {charge_uC:.0f} uC/cm^2, heating {current * v_burn:.1e} W/cm^2")
print("ALL CHECKS PASSED")
```

It prints:

```
MEAN RESIDUAL LIFE m/eta (dimensionless)
beta=0.5: a/eta=0: 2.0000, 0.25: 3.0000, 1: 4.0000, h*m at 1: 2.0000
beta=1.0: a/eta=0: 1.0000, 0.25: 1.0000, 1: 1.0000, h*m at 1: 1.0000
beta=2.0: a/eta=0: 0.8862, 0.25: 0.6827, 1: 0.3789, h*m at 1: 0.7579
INPUTS
oxide thickness 7.0 nm; use 3.3 V, burn-in 4.5 V
use 358.15 K, burn-in 398.15 K, for 6.0 h
field slope 3.5 cm/MV, activation energy 0.6 eV
extrinsic: beta 0.4, eta 1.0e+10 h
wear-out:  beta 4.0, eta 6.0e+05 h
mission 87660 h = 10 years
ACCELERATION
oxide field: use 4.714, burn-in 6.429 MV/cm
factors: field 403.4, temperature 7.051, total 2844
equivalent age a = 17066 h = 1.95 years
a / mission = 0.1947
CUMULATIVE HAZARDS (t/eta)^beta at a, mission, a+mission
extrinsic: 4.9301e-03, 9.4868e-03, 1.0186e-02
wear-out: 6.5459e-07, 4.5562e-04, 9.2815e-04
MISSION FAILURES, fresh -> after burn-in
extrinsic 0.9442 % -> 0.5243 %, hazard ratio 0.5541
wear-out  0.0456 % -> 0.0927 %, hazard ratio 2.0357
both      0.9893 % -> 0.6165 %
extrinsic fallout in burn-in 0.4918 %
built parts completing mission (extrinsic only): without burn-in 99.0558 %, with 98.9865 %
TIME TO 0.5 % FAILURES, fresh -> after burn-in
extrinsic: 17789 h -> 81506 h
wear-out: 159649 h -> 142588 h
wear-out mean residual life: 543841 h -> 526775 h
NEGLECTED EFFECTS: equivalent age; failures extrinsic; both modes
reference: 17066 h; 0.5243 %; 0.6165 %
poly depletion: 12442 h; 0.5643 %; 0.6413 %
oven 10 K cooler: 10876 h; 0.5807 %; 0.6530 %
reciprocal-field law: 151250 h; 0.2365 %; 2.3194 %
local thinning: 44097 h; 0.3487 %; 0.4411 %
local thinning: fallout 0.7181 %, thickness at cut-off 6.04 nm
gate doping 1e+20 cm^-3; gate drop without feedback at burn-in 0.148 V
tunnelling: barrier 3.1 eV, mass 0.42 m_e, current 4.81e-09 A/cm^2
burn-in charge 104 uC/cm^2, heating 2.2e-08 W/cm^2
ALL CHECKS PASSED
```
